# Wick's theorem for ordinary and time-ordered products of bosonic operators: a program that tests the result

```python
"""Wick's theorem for bosons: tests and worked example (Hartree atomic units).

Tested: the lemma A0 N(..), the theorem for plain and time-ordered products
(as matrix identities in a two-mode Fock space), the pairing counts (brute force
over permutations), Gaussian moments, the charged-field count n!, and a
one-mode example checked on a position grid without ladder operators.
"""
import itertools
from math import factorial, prod, pi, sqrt
import numpy as np
from scipy import constants as sc

def pairings(idx):
    """All partial pairings of the tuple idx as (pairs, unpaired)."""
    if not idx:
        return [((), ())]
    first, tail = idx[0], idx[1:]
    out = [(p, (first,) + r) for p, r in pairings(tail)]
    for j in tail:
        others = tuple(i for i in tail if i != j)
        out += [(((first, j),) + p, r) for p, r in pairings(others)]
    return out

def complete(m):
    return [p for p, r in pairings(tuple(range(m))) if not r]

def dfact(n):
    return prod(range(1, 2 * n, 2))          # (2n-1)!!

def cf(z):
    return f"{z.real:+.6e} {z.imag:+.6e}i"

# ---- counting: pairings are involutions; brute force over all permutations
for m in range(1, 9):
    brute = set()
    for s_ in itertools.permutations(range(m)):
        if all(s_[s_[i]] == i for i in range(m)):
            brute.add(frozenset((i, s_[i]) for i in range(m) if i < s_[i]))
    listed = [frozenset(p) for p, r in pairings(tuple(range(m)))]
    assert len(listed) == len(brute) and set(listed) == brute
    by_k = [sum(len(p) == k for p in brute) for k in range(m // 2 + 1)]
    assert by_k == [factorial(m) // (2**k * factorial(k) * factorial(m - 2 * k))
                    for k in range(m // 2 + 1)]
    if m % 2 == 0:
        assert by_k[-1] == dfact(m // 2)
    print(f"m={m} operators: terms by number of contractions {by_k}, total {sum(by_k)}")

a1 = np.diag(np.sqrt(np.arange(1.0, 14)), 1)
xg, wg = np.polynomial.hermite_e.hermegauss(20)
for n in range(1, 7):
    ladder = np.linalg.matrix_power(a1 + a1.T, 2 * n)[0, 0]
    gauss = np.sum(wg * xg**(2 * n)) / sqrt(2 * pi)
    assert abs(ladder / dfact(n) - 1) < 1e-12 and abs(gauss / dfact(n) - 1) < 1e-11
    assert abs(np.linalg.matrix_power(a1 + a1.T, 2 * n - 1)[0, 0]) < 1e-14
    print(f"n={n}: (2n-1)!! = {dfact(n)}, <(a+a+)^2n> = {ladder:.6f}, Gaussian moment = {gauss:.6f}")
q1, p1 = (a1 + a1.T) / sqrt(2), (a1 - a1.T) / (1j * sqrt(2))
qp, pq = (q1 @ p1)[0, 0], (p1 @ q1)[0, 0]
assert abs(qp - 0.5j) < 1e-14 and abs(pq + 0.5j) < 1e-14
print(f"equal time: Im<qp> = {qp.imag:+.3f}, Im<pq> = {pq.imag:+.3f} (hbar)")

# ---- two-mode Fock space; <= 6 operators on occupations <= 3 never feel the cutoff
d = 10
one = np.diag(np.sqrt(np.arange(1.0, d)), 1)
ann = [np.kron(one, np.eye(d)), np.kron(np.eye(d), one)]
occ = np.array([(i, j) for i in range(d) for j in range(d)])
low = np.eye(d * d, dtype=complex)[:, occ.max(axis=1) <= 3]

def chain(mats):
    v = low
    for mat in reversed(mats):
        v = mat @ v
    return v

def normal(plus, minus, idx):
    """Definition: expand, creators to the left of annihilators."""
    tot = np.zeros_like(low)
    for mask in itertools.product((0, 1), repeat=len(idx)):
        tot = tot + chain([minus[i] for i, b in zip(idx, mask) if b]
                          + [plus[i] for i, b in zip(idx, mask) if not b])
    return tot

def wick(plus, minus, c):
    cache, tot = {}, np.zeros_like(low)
    for p, r in pairings(tuple(range(len(plus)))):
        if r not in cache:
            cache[r] = normal(plus, minus, r)
        tot = tot + prod([c[i][j] for i, j in p]) * cache[r]
    return tot

def rel(x, y):
    return np.abs(x - y).max() / np.abs(x).max()

rng = np.random.default_rng(1)
err_lemma = err_wick = err_T = 0.0
for n in range(1, 7):
    al = rng.normal(size=(n, 2)) + 1j * rng.normal(size=(n, 2))
    be = rng.normal(size=(n, 2)) + 1j * rng.normal(size=(n, 2))
    plus = [x[0] * ann[0] + x[1] * ann[1] for x in al]
    minus = [x[0] * ann[0].T + x[1] * ann[1].T for x in be]
    full = [u + v for u, v in zip(plus, minus)]
    c = al @ be.T
    for i in range(n):
        for j in range(n):
            assert abs((full[i] @ full[j])[0, 0] - c[i, j]) < 1e-12
    rest = tuple(range(1, n))
    rhs = normal(plus, minus, (0,) + rest)
    for j in rest:
        rhs = rhs + c[0, j] * normal(plus, minus, tuple(i for i in rest if i != j))
    err_lemma = max(err_lemma, rel(full[0] @ normal(plus, minus, rest), rhs))
    err_wick = max(err_wick, rel(chain(full), wick(plus, minus, c)))
    # time-ordered product of a real field with modes +k, -k
    w0, k0, amp = 1.3, 0.7, 0.8
    xs, ts = rng.uniform(-2, 2, n), rng.uniform(-2, 2, n)
    if n > 2:
        ts[2] = ts[0]                        # one equal-time pair
    heis, fplus = [], []
    for x, t in zip(xs, ts):
        at0 = amp * (ann[0] * np.exp(1j * k0 * x) + ann[1] * np.exp(-1j * k0 * x))
        ph = np.exp(1j * w0 * occ.sum(axis=1) * t)          # e^{iHt}
        heis.append(ph[:, None] * (at0 + at0.conj().T) * ph.conj()[None, :])
        fplus.append(at0 * np.exp(-1j * w0 * t))
    if n > 2:
        assert np.abs(chain([heis[0], heis[2]]) - chain([heis[2], heis[0]])).max() < 1e-12
    DF = (2 * amp**2 * np.cos(k0 * (xs[:, None] - xs[None, :]))
          * np.exp(-1j * w0 * np.abs(ts[:, None] - ts[None, :])))
    lhs = chain([heis[i] for i in sorted(range(n), key=lambda i: -ts[i])])
    err_T = max(err_T, rel(lhs, wick(fplus, [u.conj().T for u in fplus], DF)))
assert max(err_lemma, err_wick, err_T) < 1e-11
print(f"max relative error, n=1..6: lemma {err_lemma:.1e}, product {err_wick:.1e}, T product {err_T:.1e}")

psi = ann[0] + ann[1].T                      # charged field a + b^dagger
for n in (1, 2, 3):
    ops = [psi] * n + [psi.T] * n
    direct = chain(ops)[0, 0].real
    terms = [prod((ops[i] @ ops[j])[0, 0] for i, j in p) for p in complete(2 * n)]
    alive = sum(abs(v) > 1e-12 for v in terms)
    assert alive == factorial(n) and abs(direct - factorial(n)) < 1e-12
    print(f"charged, n={n}: pairings {len(terms)}, nonzero {alive}, <psi^n psi+^n> = {direct:.6f}")

# ---- worked example: one oscillator mode with chosen LiF-like inputs
m_li, m_f, omega = 7.016, 18.998, 0.0014
u_me = sc.atomic_mass / sc.m_e
mu_u = m_li * m_f / (m_li + m_f)
mu = mu_u * u_me
s2 = 1 / (2 * mu * omega)
cm = sc.physical_constants["hartree-inverse meter relationship"][0] / 100
fs = sc.physical_constants["atomic unit of time"][0] * 1e15
print(f"inputs: m_Li = {m_li} u, m_F = {m_f} u, omega = {omega} hartree = {omega*cm:.1f} cm^-1")
print(f"1 u = {u_me:.3f} m_e; mu = {mu_u:.4f} u = {mu:.2f} m_e")
print(f"period = {2*pi/omega:.1f} a.u. = {2*pi/omega*fs:.2f} fs; 1 a.u. of time = {fs:.6f} fs")
print(f"s^2 = D(0) = {s2:.6e} bohr^2, s = {sqrt(s2):.6f} bohr, s^6 = {s2**3:.6e} bohr^6")

# sinc-grid diagonalisation of p^2/2mu + mu omega^2 q^2/2
q = np.linspace(-10, 10, 101) / sqrt(mu * omega)
dq, ii = q[1] - q[0], np.arange(101)
diff = ii[:, None] - ii[None, :]
kin = np.where(diff == 0, pi**2 / 3, 2.0 * (-1.0)**np.abs(diff) / np.maximum(diff**2, 1))
E, V = np.linalg.eigh(kin / (2 * mu * dq**2) + np.diag(0.5 * mu * omega**2 * q**2))

def grid_T(funcs, times):
    """<0|T f1(q(t1)) f2(q(t2))...|0> from Heisenberg evolution on the grid."""
    v = np.zeros(101, complex)
    v[0] = 1
    for i in sorted(range(len(times)), key=lambda i: times[i]):
        ph = np.exp(1j * E * times[i])
        v = ph * (V.T @ (funcs[i] * (V @ (ph.conj() * v))))
    return v[0]

def D(t):
    return s2 * np.exp(-1j * omega * abs(t))

for n in range(1, 5):
    g = np.sum(V[:, 0]**2 * q**(2 * n))
    assert abs(g / (dfact(n) * s2**n) - 1) < 1e-9
    print(f"<q^{2*n}>: Wick {dfact(n)} s^{2*n} = {dfact(n)*s2**n:.6e}, grid {g:.6e} bohr^{2*n}")

t4 = [300.0, 1200.0, 0.0, 700.0]
print(f"times t1..t4 = {t4} a.u.")
for i, j in itertools.combinations(range(4), 2):
    dt = t4[i] - t4[j]
    assert abs(grid_T([q, q], [t4[i], t4[j]]) - D(dt)) < 1e-9 * s2
    print(f"D{i+1}{j+1}: omega|dt| = {omega*abs(dt):.3f} rad, D = {cf(D(dt))} bohr^2")
G4 = 0
for p in complete(4):
    term = prod(D(t4[i] - t4[j]) for i, j in p)
    G4 += term
    print("".join(f"D{i+1}{j+1}" for i, j in p) + f" = {cf(term)} bohr^4")
G4g = grid_T([q] * 4, t4)
assert abs(G4 - G4g) < 1e-9 * s2**2
print(f"G4 Wick = {cf(G4)} bohr^4")
print(f"G4 grid = {cf(G4g)} bohr^4")

tc = 700.0
cross = [sum(i < 3 <= j for i, j in p) for p in complete(6)]
n3, n1 = cross.count(3), cross.count(1)
assert (n3, n1) == (6, 9)
A, B = n3 * D(tc)**3, n1 * s2**2 * D(tc)
g6 = grid_T([q**3, q**3], [tc, 0.0])
nq3 = q**3 - 3 * s2 * q
g6n = grid_T([nq3, nq3], [tc, 0.0])
assert abs(g6 - A - B) < 1e-8 * s2**3 and abs(g6n - A) < 1e-8 * s2**3
w1, w3 = [(V[:, k] @ (q**3 * V[:, 0]))**2 / s2**3 for k in (1, 3)]
assert abs(w1 - n1) < 1e-8 and abs(w3 - n3) < 1e-8
print(f"cubic vertices, t = {tc} a.u., omega t = {omega*tc:.3f} rad: pairings {n3} (three links) + {n1} (one link)")
print(f"D(t) = {cf(D(tc))} bohr^2")
print(f"6 D^3 = {cf(A)} bohr^6")
print(f"9 D(0)^2 D = {cf(B)} bohr^6")
print(f"<T q3 q3> Wick = {cf(A + B)} bohr^6")
print(f"<T q3 q3> grid = {cf(g6)} bohr^6")
print(f"<T N(q3) N(q3)> grid = {cf(g6n)} bohr^6")
print(f"|<1|q^3|0>|^2/s^6 = {w1:.6f}, |<3|q^3|0>|^2/s^6 = {w3:.6f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
m=1 operators: terms by number of contractions [1], total 1
m=2 operators: terms by number of contractions [1, 1], total 2
m=3 operators: terms by number of contractions [1, 3], total 4
m=4 operators: terms by number of contractions [1, 6, 3], total 10
m=5 operators: terms by number of contractions [1, 10, 15], total 26
m=6 operators: terms by number of contractions [1, 15, 45, 15], total 76
m=7 operators: terms by number of contractions [1, 21, 105, 105], total 232
m=8 operators: terms by number of contractions [1, 28, 210, 420, 105], total 764
n=1: (2n-1)!! = 1, <(a+a+)^2n> = 1.000000, Gaussian moment = 1.000000
n=2: (2n-1)!! = 3, <(a+a+)^2n> = 3.000000, Gaussian moment = 3.000000
n=3: (2n-1)!! = 15, <(a+a+)^2n> = 15.000000, Gaussian moment = 15.000000
n=4: (2n-1)!! = 105, <(a+a+)^2n> = 105.000000, Gaussian moment = 105.000000
n=5: (2n-1)!! = 945, <(a+a+)^2n> = 945.000000, Gaussian moment = 945.000000
n=6: (2n-1)!! = 10395, <(a+a+)^2n> = 10395.000000, Gaussian moment = 10395.000000
equal time: Im<qp> = +0.500, Im<pq> = -0.500 (hbar)
max relative error, n=1..6: lemma 3.6e-16, product 5.3e-16, T product 3.3e-15
charged, n=1: pairings 1, nonzero 1, <psi^n psi+^n> = 1.000000
charged, n=2: pairings 3, nonzero 2, <psi^n psi+^n> = 2.000000
charged, n=3: pairings 15, nonzero 6, <psi^n psi+^n> = 6.000000
inputs: m_Li = 7.016 u, m_F = 18.998 u, omega = 0.0014 hartree = 307.3 cm^-1
1 u = 1822.888 m_e; mu = 5.1238 u = 9340.08 m_e
period = 4488.0 a.u. = 108.56 fs; 1 a.u. of time = 0.024189 fs
s^2 = D(0) = 3.823768e-02 bohr^2, s = 0.195545 bohr, s^6 = 5.590809e-05 bohr^6
<q^2>: Wick 1 s^2 = 3.823768e-02, grid 3.823768e-02 bohr^2
<q^4>: Wick 3 s^4 = 4.386361e-03, grid 4.386361e-03 bohr^4
<q^6>: Wick 15 s^6 = 8.386213e-04, grid 8.386213e-04 bohr^6
<q^8>: Wick 105 s^8 = 2.244685e-04, grid 2.244685e-04 bohr^8
times t1..t4 = [300.0, 1200.0, 0.0, 700.0] a.u.
D12: omega|dt| = 1.260 rad, D = +1.169373e-02 -3.640573e-02i bohr^2
D13: omega|dt| = 0.420 rad, D = +3.491440e-02 -1.559181e-02i bohr^2
D14: omega|dt| = 0.560 rad, D = +3.239707e-02 -2.031133e-02i bohr^2
D23: omega|dt| = 1.680 rad, D = -4.167401e-03 -3.800991e-02i bohr^2
D24: omega|dt| = 0.700 rad, D = +2.924579e-02 -2.463339e-02i bohr^2
D34: omega|dt| = 0.980 rad, D = +2.129925e-02 -3.175629e-02i bohr^2
D12D34 = -9.070432e-04 -1.146764e-03i bohr^4
D13D24 = +6.370201e-04 -1.316055e-03i bohr^4
D14D23 = -9.070432e-04 -1.146764e-03i bohr^4
G4 Wick = -1.177066e-03 -3.609583e-03i bohr^4
G4 grid = -1.177066e-03 -3.609583e-03i bohr^4
cubic vertices, t = 700.0 a.u., omega t = 0.980 rad: pairings 6 (three links) + 9 (one link)
D(t) = +2.129925e-02 -3.175629e-02i bohr^2
6 D^3 = -3.286553e-04 -6.716685e-05i bohr^6
9 D(0)^2 D = +2.802786e-04 -4.178837e-04i bohr^6
<T q3 q3> Wick = -4.837674e-05 -4.850505e-04i bohr^6
<T q3 q3> grid = -4.837674e-05 -4.850505e-04i bohr^6
<T N(q3) N(q3)> grid = -3.286553e-04 -6.716685e-05i bohr^6
|<1|q^3|0>|^2/s^6 = 9.000000, |<3|q^3|0>|^2/s^6 = 6.000000
ALL CHECKS PASSED
```
